# Why a layer's parabolic growth constant depends on the diffusion couple

## Question

I want to use a parabolic growth constant for CoO at 800 °C, defined by \(x^2=2kt\), where \(x\) is the layer thickness. Suppose I obtain \(k\) by oxidizing cobalt in 160 Torr of oxygen, where a thin Co3O4 layer grows outside the CoO. May I then use the same \(k\) for CoO growing between cobalt and a thick, sealed plate of Co3O4?

My argument is that the oxide and the temperature are the same, and in both cases CoO lies between Co and Co3O4. A colleague objects that changing the end members changes the chemical-potential drop across the layer. Is that the reason \(k\) cannot be transferred, and if it cannot, what should I tabulate instead?

## Answer

You can't transfer \(k\), but your colleague's reason does not apply to this pair of couples. The drop across CoO is the same in both. What differs is how much CoO each transported cobalt atom makes, and how much of the cobalt goes to the neighbouring layer.

### What the oxide itself determines

Take flat, dense, adherent layers with local equilibrium at every interface. Cobalt diffuses, electronic carriers are fast, and the metal dissolves no oxygen. Let \(y\) be the number of cations per oxygen and \(v\) the volume per oxygen. Label CoO as 1 and Co3O4 as 2, so that

\[
y_1=1,\qquad y_2=\tfrac34,\qquad \Delta=y_1-y_2=\tfrac14 .
\]

Let \(x\) increase from metal to gas, and measure the cobalt flux \(J\) relative to the oxygen lattice. Let \(D\) be the uncorrelated cobalt self-diffusion coefficient. For a vacancy mechanism on the fcc cation lattice of CoO, it is the tracer coefficient divided by the correlation factor 0.78; using the tracer value directly makes the flux about 22% too low. With cation density \(y/v\),

\[
J=-\frac{y}{v}\frac{D}{kT}\frac{d\mu_{\rm Co}}{dx}.
\]

In \(kT\), \(k\) is Boltzmann's constant; elsewhere it is the growth constant. The Gibbs–Duhem relation at fixed temperature is \(y\,d\mu_{\rm Co}+d\mu_{\rm O}=0\), and \(d\mu_{\rm O}=\tfrac12kT\,d\ln p\), where \(p\) is the equilibrium oxygen pressure. Therefore

\[
d\mu_{\rm Co}=-\frac{kT}{2y}\,d\ln p,
\qquad
J=\frac{D}{2v}\frac{d\ln p}{dx}.
\]

The two minus signs cancel: cobalt moves towards higher oxygen pressure. A nearly stoichiometric layer can store almost no extra cobalt, so \(J\) is uniform across it. Integration over the thickness gives

\[
Jx=\frac{S}{v},\qquad
S=\frac12\int_{p_{\rm in}}^{p_{\rm out}}D(p)\,d\ln p .
\]

It is convenient to count oxygen atoms per area, \(n=x/v\). Then

\[
J=\frac{L}{n},\qquad L=\frac{S}{v^2}.
\]

The function \(D(p)\) is a property of the oxide at the given temperature. So is \(S\), once its two pressure limits are stated. Nothing so far says how fast the layer thickens.

### One flux, two growth rates

Suppose first that the gas pressure does not exceed \(p^*\), the CoO/Co3O4 equilibrium pressure. CoO then grows alone. Each new oxygen from the gas needs \(y_1\) cations, so

\[
J_1=y_1\frac{dn_1}{dt}
\quad\Rightarrow\quad
n_1\frac{dn_1}{dt}=\frac{L_1}{y_1}
\quad\Rightarrow\quad
n_1^2=2K_1t,\quad K_1=\frac{L_1}{y_1}.
\]

Integration assumes zero initial thickness. Since \(x=vn\), the usual constant is \(k_1=v_1^2K_1=S_1/y_1\).

Now replace the gas by a sealed Co3O4 plate that is uniformly at \(p^*\). No cobalt flows through the plate. Its oxygen is already in place, with \(y_2\) cations per oxygen, and turning it into CoO requires only the difference \(\Delta\):

\[
J_1=\Delta\frac{dn_1}{dt}
\quad\Rightarrow\quad
K_1=\frac{L_1}{\Delta},\qquad k_1=\frac{S_1}{\Delta}.
\]

This is \(y_1/\Delta=4\) times the value for gas at \(p^*\), with the same drop and the same \(S_1\). The reactions show why:

\[
\mathrm{Co}+\tfrac12\mathrm{O_2}\rightarrow\mathrm{CoO},
\qquad
\mathrm{Co}+\mathrm{Co_3O_4}\rightarrow4\,\mathrm{CoO}.
\]

One transported atom makes one formula unit in the first case and four in the second.

### When Co3O4 grows as well

For gas above \(p^*\), both layers carry a flux. If the CoO/Co3O4 interface advances by \(dn_1\), those oxygens each gain \(\Delta\) cations. At the gas surface, each added oxygen takes \(y_2\) cations. Hence

\[
J_1-J_2=\Delta\frac{dn_1}{dt},\qquad
J_2=y_2\frac{d(n_1+n_2)}{dt}.
\]

Substituting the second equation into the first gives the total cobalt balance,

\[
J_1=(\Delta+y_2)\frac{dn_1}{dt}+y_2\frac{dn_2}{dt}
=y_1\frac{dn_1}{dt}+y_2\frac{dn_2}{dt}.
\]

In parabolic growth the ratio \(\rho=n_2/n_1\) is constant, so \(dn_2/dt=\rho\,dn_1/dt\). With \(J_1=L_1/n_1\),

\[
K_1=\frac{L_1}{y_1+y_2\rho}.
\]

The term \(y_2\rho\) is the competing consumption. It lowers \(K_1\) even though the pressures at both faces of the CoO are unchanged.

To find \(\rho\), solve the two interface balances for the outer layer:

\[
\frac{dn_2}{dt}=\frac{J_2}{y_2}-\frac{J_1-J_2}{\Delta}
=\frac{gJ_2-J_1}{\Delta},\qquad
g=1+\frac{\Delta}{y_2}=\frac{y_1}{y_2}=\frac43 .
\]

Define \(\lambda=L_2/L_1\), so that \(J_2/J_1=\lambda/\rho\). Setting \(dn_2/dt=\rho\,dn_1/dt\) gives

\[
g\frac{\lambda}{\rho}-1=\rho\left(1-\frac{\lambda}{\rho}\right)=\rho-\lambda ,
\]

and multiplication by \(\rho\) gives

\[
\rho^2+(1-\lambda)\rho-g\lambda=0,
\qquad
\rho=\frac{-(1-\lambda)+\sqrt{(1-\lambda)^2+4g\lambda}}2 .
\]

The product of the roots is negative, so there is one positive root. At \(\rho=\lambda\) the quadratic equals \(\lambda(1-g)<0\), so that root exceeds \(\lambda\). Then \(J_1>J_2\), and both layers grow.

Other starting ratios approach this one. From the rates above,

\[
n_1\frac{d\rho}{dt}=\frac{dn_2}{dt}-\rho\frac{dn_1}{dt}
=-\frac{J_1}{\Delta\rho}\left[\rho^2+(1-\lambda)\rho-g\lambda\right].
\]

A ratio above the root falls and one below it rises. If \(\rho>g\lambda\), then \(gJ_2<J_1\) and the Co3O4 layer shrinks for a time; if \(\rho<\lambda\), then \(J_1<J_2\) and the CoO layer does. Parabolic constants should therefore be read after this transient. As the gas pressure falls to \(p^*\), both \(\lambda\) and \(\rho\) tend to zero, and \(K_1\) returns continuously to \(L_1/y_1\). Its slope against pressure jumps there: \(K_1\) rises with pressure below \(p^*\) and falls above it.

### Numbers for cobalt at 800 °C

I use rough round inputs: \(p^*=3\) Torr, a Co/CoO equilibrium pressure of \(4\times10^{-13}\) Torr, and \(D^*=5\times10^{-11}\) cm²/s for Co in CoO at \(p^*\) (the star refers to the pressure, not to a tracer value). For Co3O4 I take a constant \(D_2=5\times10^{-12}\) cm²/s.

If CoO contains singly charged cobalt vacancies balanced by holes, incorporating half an O2 molecule creates one of each. Mass action makes the product of their concentrations proportional to \(p^{1/2}\). They are equal, so each varies as \(p^{1/4}\), and so does \(D\). Then \(D\,d\ln p=4\,dD\), and

\[
S_1=2\,(D_{\rm out}-D_{\rm in})=9.99\times10^{-11}\ \text{cm}^2/\text{s}
\]

over the full CoO field. For Co3O4 between 3 and 160 Torr,

\[
S_2=\tfrac12D_2\ln(160/3)=9.94\times10^{-12}\ \text{cm}^2/\text{s}.
\]

The room-temperature volumes per oxygen are 0.01933 nm³ in CoO and 0.01648 nm³ in Co3O4. Thermal expansion to 800 °C raises each by 2–3% but changes \(k_1\) below by only about 0.2%. Thus

\[
\lambda=\frac{S_2}{S_1}\left(\frac{v_1}{v_2}\right)^2=0.137,
\qquad \rho=0.1755,
\]
\[
k_1=\frac{9.99\times10^{-11}}{1+0.75\times0.1755}
=8.83\times10^{-11}\ \text{cm}^2/\text{s}.
\]

After 10 h, CoO growth on pure cobalt compares as follows:

| Outer side | \(k_1\) (cm²/s) | \(x_1\) (µm) | Drop in \(\mu_{\rm Co}\) (eV) |
|---|---:|---:|---:|
| gas, 0.03 Torr | \(3.16\times10^{-11}\) | 15.1 | 1.158 |
| gas, 3 Torr | \(9.99\times10^{-11}\) | 26.8 | 1.371 |
| gas, 160 Torr | \(8.83\times10^{-11}\) | 25.2 | 1.371 |
| gas, 760 Torr | \(8.46\times10^{-11}\) | 24.7 | 1.371 |
| sealed Co3O4 | \(4.00\times10^{-10}\) | 53.7 | 1.371 |

For your two couples, \(k_1\) differs by a factor of 4.5. Your transfer would predict 25.2 µm instead of 53.7 µm. The sealed couple consumes about 46 µm of Co3O4, so the plate must be thicker than that.

Raising the gas pressure from 3 to 760 Torr slows CoO growth in this model. The drop across CoO stays fixed while Co3O4 takes a larger share of the cobalt. The scale as a whole grows faster: its total thickness rises by 11%, and the parabolic constant for oxygen uptake by about 30%.

The outer layer depends on its neighbours too. On a thick CoO plate at \(p^*\), with no metal supplying cobalt, \(J_1=0\) and

\[
\frac{dn_2}{dt}=\frac{gJ_2}{\Delta}
\quad\Rightarrow\quad
K_2=\frac{gL_2}{\Delta}.
\]

At 160 Torr this gives \(k_2=5.30\times10^{-11}\) cm²/s and 19.5 µm in 10 h. On cobalt, with CoO growing into it from behind, Co3O4 has \(k_2=1.98\times10^{-12}\) cm²/s and reaches 3.8 µm. The ratio of the constants is 27, at equal \(S_2\).

### When your colleague is right

At fixed temperature and total pressure, two-phase equilibrium in a binary system fixes the chemical potentials. A layer between both of its phase-diagram neighbours therefore has a fixed drop. The drop changes when an end member sets an activity inside the layer's own stability field, as gas at 0.03 Torr does for CoO.

Even then, the drop alone does not determine the rate. Keep the gas at 3 Torr, but suppose an alloy holds the cobalt activity at 0.1 at the metal interface. The equilibrium \(\mathrm{Co}+\frac12\mathrm{O_2}=\mathrm{CoO}\) fixes \(a_{\rm Co}p^{1/2}\), so the inner oxygen pressure rises a hundredfold. The drop falls by \(kT\ln10\), to 1.158 eV, just as it does when the outer pressure is lowered from 3 to 0.03 Torr on pure cobalt.

Yet with \(D\propto p^{1/4}\) the alloy lowers \(k_1\) by only 0.13%, while the lower gas pressure reduces it by 68%. The first figure depends on \(D\) near the metal, where doubly charged vacancies are expected; with \(D\propto p^{1/6}\) over the whole field the two figures are 0.8% and 54%. The reason is the weight \(D(p)\) in \(S_1\): the integral comes mostly from the oxygen-rich side, where vacancies are plentiful. The alloy result assumes that the alloying element stays out of the oxide and that the interface activity stays at 0.1; depletion of cobalt in the alloy would change it.

### What to tabulate

Tabulate \(D(p)\), or \(S\) with its pressure limits. To extract \(S_1\) from parabolic growth, use \(dn_i/dt=n_i/(2t)\) in the total cobalt balance:

\[
L_1=n_1J_1=\frac{n_1(y_1n_1+y_2n_2)}{2t},
\qquad
S_1=k_1(y_1+y_2\rho).
\]

For the sealed couple, use \(S_1=\Delta k_1\). Your 160 Torr measurement would thus give \(S_1\), provided you measure both layer thicknesses: \(\rho=(x_2/v_2)/(x_1/v_1)\). Division by \(\Delta\) would then predict the sealed couple.

I tested this with a numerical solution on 48 oxygen cells, using cation conservation and local equilibrium but no prescribed interface velocities. With \(L_1=1\), the recovered \(L_1\) was 1.004 for CoO alone under gas, 1.005 with both layers at \(\lambda=0.6\), and 1.057 for the sealed plate.

The last offset comes from the finite composition range, \(\varepsilon=0.02\), given to each phase. The plate started at \(y=0.76\), while CoO ran from 1.01 to 0.99 with mean 1.00. The flux entering from the metal is therefore \(0.24\,dn_1/dt\). Storage in the linear composition profile makes the layer-averaged flux smaller by \((\varepsilon/6)\,dn_1/dt\). Thus \(K_1\simeq1/(0.24-0.0033)=4.23\), which agrees with the simulated 4.228; the ideal value is 4. The numerical output is given below.

### How far to trust the example

These are model results with rough inputs, not measured cobalt growth rates. The Co3O4 diffusivity is the least certain input. Changing it by factors of 0.1 and 10 changes \(k_1(160\ \text{Torr})/k_1(3\ \text{Torr})\) from 0.88 to 0.99 and 0.46, respectively. The factor of 4.5 between your two couples then becomes 4.05 and 8.6. The factor of 4 between the sealed plate and gas at \(p^*\) does not depend on \(D_2\).

Real scales also have grain boundaries. For 10 µm grains, 1 nm boundaries and a boundary diffusivity 1000 times that of the bulk, the added flux is about 20%. If two couples produce different grain structures, even their effective \(S\) can differ. If CoO is stoichiometric at the metal and \(y\) falls by 0.005 across the layer, \(k_1\) shifts by about 1.4% in the sealed couple and 0.3% under gas. For a hydrostatic stress of 50 MPa, the stress times the CoO volume per oxygen is 0.006 eV, against \(kT=0.092\) eV. If that volume acted as the activation volume of \(D\), \(k_1\) would fall by about 6%. The 50 MPa is only illustrative: the oxygen spacings of CoO and Co3O4 differ by about 5%, so unrelaxed stresses can be much larger, and at 500 MPa the same estimate nearly halves \(k_1\).

The pressure dependence is less secure than the stoichiometric factor. With \(D\propto p^{1/6}\) and the same \(D^*\), lowering the gas pressure from 3 to 0.03 Torr leaves 46% of \(k_1\), instead of 32%. Pores or lost contact at the plate would invalidate the sealed-couple prediction, and I have not estimated their effect.

## Computed values

```
Temperature: 1073.15 K; kT = 0.09248 eV; time = 10 h
Co/CoO equilibrium pressure: 4.0e-13 Torr
CoO/Co3O4 equilibrium pressure: 3.0 Torr
D of Co in CoO at that pressure: 5.0e-11 cm2/s
D of Co in Co3O4 (constant): 5.0e-12 cm2/s
Cell edges CoO, Co3O4: 0.426, 0.808 nm
Volume per oxygen CoO, Co3O4: 0.01933, 0.01648 nm3
S of CoO, full field: 9.994e-11 cm2/s
S of Co3O4 up to 160 Torr: 9.941e-12 cm2/s
lambda = L2/L1 at 160 Torr: 0.1367
rho = n2/n1 at 160 Torr: 0.1755
Thickness ratio x2/x1 at 160 Torr: 0.1497
CoO layer: k in cm2/s | k / k(3 Torr) | thickness in um | drop in eV
  gas 0.03 Torr: 3.156e-11 | 0.3158 | 15.07 | 1.1578
  gas 3 Torr: 9.994e-11 | 1.0000 | 26.82 | 1.3708
  gas 160 Torr: 8.831e-11 | 0.8837 | 25.22 | 1.3708
  gas 760 Torr: 8.462e-11 | 0.8467 | 24.68 | 1.3708
  sealed Co3O4 plate: 3.998e-10 | 4.0000 | 53.65 | 1.3708
  Co activity 0.1, 3 Torr: 9.981e-11 | 0.9987 | 26.81 | 1.1578
k(plate)/k(160 Torr) for CoO: 4.527
Plate thickness consumed: 45.8 um
Co3O4 on Co, 160 Torr: k = 1.979e-12 cm2/s, x = 3.77 um
Co3O4 on CoO, 160 Torr: k = 5.302e-11 cm2/s, x = 19.54 um
Ratio of these two k: 26.79
Simulation, lambda = 0.6: K simulated | K formula (L1 = 1)
  CoO, gas at equilibrium: 1.004 | 1.000
  CoO, with Co3O4 and gas: 0.656 | 0.650
  Co3O4, same couple: 0.332 | 0.334
  CoO, sealed plate: 4.228 | 4.000
  Co3O4, on CoO: 3.366 | 3.200
L1 recovered, gas / dual / plate (input 1): 1.004 / 1.005 / 1.057
Nonstoichiometry 0.005: k shift plate 1.35 %, gas 0.33 %
Grain 10 um, boundary 1 nm, D ratio 1000: flux +20 %
Stress 50 MPa: 0.0060 eV, k shift about 3.3 %
O2 needed/impinging, 0.03 Torr, 60 s: 2.33e-03
k(0.03)/k(3 Torr), exponent 1/6: 0.4603
k(160)/k(3 Torr), Co3O4 D x 0.1: 0.9866
k(160)/k(3 Torr), Co3O4 D x 10: 0.4630
```
